**Mean temperature rise of a fin with sidewall loss**

The program tests $\bar T=(PH/kA)(u-\tanh u)/u^3$, with $u=H\sqrt{g/(kA)}$, for a uniformly heated fin with an ambient base, an ambient gate and an insulated top. Here $P$ is the power, $H$ the height, $A$ the horizontal cross-section, $k$ the conductivity and $g$ the sidewall loss per unit height and per kelvin. A finite-volume solution is asserted to agree with the profile, mean, base heat, strong-loss law and the no-loss means $PH/(3kA)$ and, for an ambient top, $PH/(12kA)$. Symbolic algebra confirms the weak-loss series. Further assertions cover both upper bounds, warm reservoirs, heating at one height, uneven heating along the channel and the scaling of the width error. For the example, the formula and the finite-volume solution both give 7.018 K, against 18.52 K without sidewall loss. Adding an assumed 60 nm lower fin raises the mean to 11.46 K, and including top, source and drain losses as well gives 9.36 K.

## Numerical check

```python
"""Mean temperature rise of a uniformly heated fin.

Result under test:
    T_mean = (P H / (k A)) (u - tanh u) / u^3,   u = H sqrt(g / (k A)),
which tends to P H / (3 k A) when the sidewall loss vanishes.
P: total power, H: fin height, A = W L: horizontal cross-section,
W: fin width, L: gate length, k: thermal conductivity,
h: sidewall conductance per area, g = 2 h L: sidewall loss per height.
The base and gate are at ambient temperature and the top is insulated.
The independent road is a finite-volume solution of heat conduction.
All internal quantities are in SI units; temperatures are rises in kelvin.
"""
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import spsolve
from scipy.constants import nano, micro, zero_Celsius
import sympy as sym


def chain(n, conductance):
    """Conduction matrix of n cells in a row with insulated ends."""
    diagonal = np.zeros(n)
    diagonal[:-1] += conductance
    diagonal[1:] += conductance
    neighbours = np.eye(n, k=1) + np.eye(n, k=-1)
    return np.diag(diagonal) - conductance * neighbours


def solve_fin(q, k, sink, height, nz=400, ns=1, span=nano, end_h=0.0,
              top_h=0.0, base_gap=0.0, base_T=0.0, gate_T=0.0, shape=None):
    """Finite volumes in height z and one horizontal direction s.

    q: mean heat density; sink: loss per volume per kelvin to the gate;
    end_h, top_h: surface conductances to ambient at both s ends and the top;
    base_gap: length of extra fin between z = 0 and the base reservoir;
    shape: relative heat density in each cell, with mean one.
    Returns the temperature field and the mean heat flux into the base.
    """
    dz, ds = height / nz, span / ns
    vertical = chain(nz, k * ds / dz)
    base_c = 1.0 / (dz / (2 * k) + base_gap / k)
    vertical[0, 0] += base_c * ds
    if top_h > 0:
        vertical[-1, -1] += ds / (dz / (2 * k) + 1 / top_h)
    horizontal = chain(ns, k * dz / ds)
    if end_h > 0:
        end_c = dz / (ds / (2 * k) + 1 / end_h)
        horizontal[0, 0] += end_c
        horizontal[-1, -1] += end_c
    matrix = (sp.kron(sp.csr_matrix(vertical), sp.identity(ns))
              + sp.kron(sp.identity(nz), sp.csr_matrix(horizontal))
              + sink * ds * dz * sp.identity(nz * ns))
    heat = np.ones((nz, ns)) if shape is None else shape
    rhs = (q * heat + sink * gate_T) * ds * dz
    rhs[0, :] += base_c * ds * base_T
    field = spsolve(matrix.tocsc(), rhs.ravel()).reshape(nz, ns)
    base_flux = base_c * np.mean(field[0, :] - base_T)
    return field, base_flux


def mean_formula(power, height, k, area, g):
    u = height * np.sqrt(g / (k * area))
    return power * height / (k * area) * (u - np.tanh(u)) / u**3


def close(a, b, tolerance=1e-4):
    return abs(a - b) <= tolerance * abs(b)


# Rough typical values for a long-channel silicon fin transistor.
H, W, L = 50 * nano, 8 * nano, 150 * nano
k, h = 15.0, 1.0e8
current, voltage = 50 * micro, 0.4
ambient = 300.0
P = current * voltage
A = W * L
g = 2 * h * L
q = P / (A * H)
sink = g / A
u = H * np.sqrt(g / (k * A))
no_loss = P * H / (3 * k * A)
no_base = P / (g * H)
T_mean = mean_formula(P, H, k, A, g)
T_top = no_base * (1 - 1 / np.cosh(u))
base_fraction = np.tanh(u) / u

# Profile, mean and heat split against the numerical solution.
field, flux = solve_fin(q, k, sink, H)
nz = field.shape[0]
z = (np.arange(nz) + 0.5) * H / nz
profile = no_base * (1 - np.cosh(u * (1 - z / H)) / np.cosh(u))
assert np.max(np.abs(field[:, 0] - profile)) < 1e-4 * T_top
assert close(field.mean(), T_mean)
assert close(flux * A, P * base_fraction)
numerical_mean = field.mean()

# No sidewall loss, with an insulated top and with an ambient top.
bare, _ = solve_fin(q, k, 0.0, H)
parabola = P / (k * A * H) * (H * z - z**2 / 2)
assert np.max(np.abs(bare[:, 0] - parabola)) < 1e-4 * parabola.max()
assert close(bare.mean(), no_loss)
cold_top, _ = solve_fin(q, k, 0.0, H, top_h=1e8 * k / H)
assert close(cold_top.mean(), P * H / (12 * k * A))

# Weak-loss series.
x = sym.symbols('x', positive=True)
series = sym.series(3 * (x - sym.tanh(x)) / x**3, x, 0, 6).removeO()
expected = 1 - sym.Rational(2, 5) * x**2 + sym.Rational(17, 105) * x**4
assert sym.expand(series - expected) == 0

# Range of loss strengths, including both bounds and the strong-loss law.
table = []
for trial_u in (0.1, 0.5, 1.0, 2.0, 5.0, 20.0):
    trial_sink = k * trial_u**2 / H**2
    trial, _ = solve_fin(q, k, trial_sink, H)
    formula = mean_formula(P, H, k, A, trial_sink * A)
    gate_only = q / trial_sink
    assert close(trial.mean(), formula)
    assert trial.mean() < no_loss and trial.mean() < gate_only
    table.append((trial_u, formula / no_loss, trial.mean() / no_loss))
assert close(trial.mean(), gate_only * (1 - 1 / trial_u))

# Response to warm reservoirs without any heating in the fin.
warm_base, _ = solve_fin(0.0, k, sink, H, base_T=1.0)
warm_gate, _ = solve_fin(0.0, k, sink, H, gate_T=1.0)
assert close(warm_base.mean(), base_fraction)
assert close(warm_gate.mean(), 1 - base_fraction)

# Heat released at one height: mean rise equals the uniform-heating profile.
for cell in (nz // 4, nz // 2, nz - 1):
    spot = np.zeros((nz, 1))
    spot[cell, 0] = nz
    spot_field, _ = solve_fin(q, k, sink, H, shape=spot)
    assert close(spot_field.mean(), profile[cell])

# Uneven heating along a channel with insulated ends.
ns = 30
tilt = np.tile(0.5 + (np.arange(ns) + 0.5) / ns, (200, 1))
uneven, _ = solve_fin(q, k, sink, H, nz=200, ns=ns, span=L, shape=tilt)
assert close(uneven.mean(), T_mean)
assert np.ptp(uneven[-1]) > 0.1 * T_top


def transverse_error(scale):
    """Relative error from ignoring gradients across the width.

    Scaling width and h together keeps u fixed and changes h W / (2 k).
    """
    width, side_h = W * scale, h * scale
    full, _ = solve_fin(q, k, 0.0, H, nz=200, ns=20,
                        span=width, end_h=side_h)
    thin, _ = solve_fin(q, k, 2 * side_h / width, H, nz=200)
    return full.mean() / thin.mean() - 1


biot = h * W / (2 * k)
width_error = transverse_error(1.0)
error_ratio = width_error / transverse_error(0.5)
assert 0 < width_error < biot
assert 3.7 < error_ratio < 4.3

# Neglected paths, with rough lengths and material values.
extension, lower_fin = 30 * nano, 60 * nano
top_loss, _ = solve_fin(q, k, sink, H, top_h=h)
end_loss, _ = solve_fin(q, k, sink, H, nz=100, ns=75, span=L,
                        end_h=k / extension)
long_base, _ = solve_fin(q, k, sink, H, base_gap=lower_fin)
combined, _ = solve_fin(q, k, sink, H, nz=100, ns=75, span=L,
                        end_h=k / extension, top_h=h, base_gap=lower_fin)
assert top_loss.mean() < T_mean and end_loss.mean() < T_mean
assert T_mean < long_base.mean() < no_base

# Substrate spreading: isothermal disc of equal area on a half-space.
k_substrate = 148.0
disc_radius = np.sqrt(A / np.pi)
substrate_rise = P * base_fraction / (4 * k_substrate * disc_radius)
substrate_shift = substrate_rise * base_fraction

# Grey-phonon path and temperature jump at the base. Many phonons are slower
# than the sound speed used here, so both values are low estimates.
heat_capacity, phonon_speed = 1.66e6, 6400.0
phonon_path = 3 * k / (heat_capacity * phonon_speed)
jump, _ = solve_fin(q, k, sink, H, base_gap=2 * phonon_path / 3)

# Bulk-like fall of k with temperature; weaker in a boundary-limited fin.
exponent = 1.3
k_heated = k * (1 + T_mean / ambient)**(-exponent)
mean_heated = mean_formula(P, H, k_heated, A, g)
hot_ambient = zero_Celsius + 85
k_hot = k * (hot_ambient / ambient)**(-exponent)
mean_hot = mean_formula(P, H, k_hot, A, g)
settling = heat_capacity * H**2 / k

print(f"Fin height H: {H/nano:.0f} nm")
print(f"Fin width W: {W/nano:.0f} nm")
print(f"Gate length L: {L/nano:.0f} nm")
print(f"Cross-section A: {A/nano**2:.0f} nm^2")
print(f"Fin conductivity k: {k:.1f} W/(m K)")
print(f"Sidewall conductance h: {h/1e6:.0f} MW/(m^2 K)")
print(f"Current: {current/micro:.0f} uA")
print(f"Drain voltage: {voltage:.2f} V")
print(f"Power P: {P/micro:.1f} uW")
print(f"Sidewall loss per height g: {g:.1f} W/(m K)")
print(f"Loss parameter u: {u:.4f} (no unit)")
print(f"tanh(u): {np.tanh(u):.4f} (no unit)")
print(f"Mean rise without sidewall loss: {no_loss:.2f} K")
print(f"Mean rise with gate path only, P/(gH): {no_base:.2f} K")
print(f"Mean rise, formula: {T_mean:.3f} K")
print(f"Mean rise, finite volumes: {numerical_mean:.3f} K")
print(f"Mean rise / no-loss value: {T_mean/no_loss:.4f} (no unit)")
print(f"Mean thermal resistance: {T_mean/P/1e6:.4f} K/uW")
print(f"Top rise: {T_top:.2f} K")
print(f"Heat fraction to base: {base_fraction:.4f} (no unit)")
print(f"Heat fraction to gate: {1-base_fraction:.4f} (no unit)")
print("u, F(u) formula, F(u) finite volumes (no units):")
for trial_u, ratio, numerical in table:
    print(f"  {trial_u:5.1f}  {ratio:.5f}  {numerical:.5f}")
print(f"hW/(2k): {biot:.4f} (no unit)")
print(f"Mean change from width gradients: {100*width_error:.2f} %")
print(f"Width-error ratio, hW/(2k) cut fourfold: {error_ratio:.2f}")
print(f"Mean with top loss to gate: {top_loss.mean():.2f} K")
print(f"Source/drain path length: {extension/nano:.0f} nm")
print(f"Mean with source/drain loss: {end_loss.mean():.2f} K")
print(f"Lower-fin length: {lower_fin/nano:.0f} nm")
print(f"Mean with lower fin: {long_base.mean():.2f} K")
print(f"Mean with top, source/drain, lower fin: {combined.mean():.2f} K")
print(f"Substrate conductivity: {k_substrate:.0f} W/(m K)")
print(f"Base rise from substrate spreading: {substrate_rise:.2f} K")
print(f"Mean shift from substrate spreading: {substrate_shift:.2f} K")
print(f"Heat capacity: {heat_capacity/1e6:.2f} MJ/(m^3 K)")
print(f"Sound speed, taken for all phonons: {phonon_speed:.0f} m/s")
print(f"Grey-phonon path: {phonon_path/nano:.2f} nm")
print(f"Mean with base temperature jump: {jump.mean():.2f} K")
print(f"Ambient temperature: {ambient:.0f} K")
print(f"Exponent of k fall with temperature: {exponent:.1f} (no unit)")
print(f"Mean with k at mean fin temperature: {mean_heated:.2f} K")
print(f"k at 85 C ambient: {k_hot:.2f} W/(m K)")
print(f"Mean at 85 C ambient: {mean_hot:.2f} K")
print(f"Heat diffusion time H^2 C/k: {settling/nano:.3f} ns")
print("finished without a failed check")
```

It prints:

```
Fin height H: 50 nm
Fin width W: 8 nm
Gate length L: 150 nm
Cross-section A: 1200 nm^2
Fin conductivity k: 15.0 W/(m K)
Sidewall conductance h: 100 MW/(m^2 K)
Current: 50 uA
Drain voltage: 0.40 V
Power P: 20.0 uW
Sidewall loss per height g: 30.0 W/(m K)
Loss parameter u: 2.0412 (no unit)
tanh(u): 0.9668 (no unit)
Mean rise without sidewall loss: 18.52 K
Mean rise with gate path only, P/(gH): 13.33 K
Mean rise, formula: 7.018 K
Mean rise, finite volumes: 7.018 K
Mean rise / no-loss value: 0.3790 (no unit)
Mean thermal resistance: 0.3509 K/uW
Top rise: 9.93 K
Heat fraction to base: 0.4736 (no unit)
Heat fraction to gate: 0.5264 (no unit)
u, F(u) formula, F(u) finite volumes (no units):
    0.1  0.99602  0.99602
    0.5  0.90919  0.90919
    1.0  0.71522  0.71522
    2.0  0.38849  0.38849
    5.0  0.09600  0.09600
   20.0  0.00713  0.00713
hW/(2k): 0.0267 (no unit)
Mean change from width gradients: 0.54 %
Width-error ratio, hW/(2k) cut fourfold: 3.99
Mean with top loss to gate: 6.51 K
Source/drain path length: 30 nm
Mean with source/drain loss: 6.32 K
Lower-fin length: 60 nm
Mean with lower fin: 11.46 K
Mean with top, source/drain, lower fin: 9.36 K
Substrate conductivity: 148 W/(m K)
Base rise from substrate spreading: 0.82 K
Mean shift from substrate spreading: 0.39 K
Heat capacity: 1.66 MJ/(m^3 K)
Sound speed, taken for all phonons: 6400 m/s
Grey-phonon path: 4.24 nm
Mean with base temperature jump: 7.65 K
Ambient temperature: 300 K
Exponent of k fall with temperature: 1.3 (no unit)
Mean with k at mean fin temperature: 7.10 K
k at 85 C ambient: 11.91 W/(m K)
Mean at 85 C ambient: 7.63 K
Heat diffusion time H^2 C/k: 0.277 ns
finished without a failed check
```
